# Centre voltage of a depleted square fin and a double-gate slab: a program that tests the result

```python
# RESULT UNDER TEST
# A uniformly depleted square bar (side W, donor density N, permittivity eps)
# with all four sides at one potential has the centre-to-side voltage
#     V_square = R * q N W^2 / (8 eps),
#     R = 1 - (32/pi^3) sum_{n odd} (-1)^((n-1)/2) / (n^3 cosh(n pi/2)) = 0.589,
# and a slab of the same width, gated on two faces, has q N W^2 / (8 eps).
# Symbols: K = q N / eps (V/nm^2), u = potential above the gated sides (V),
# x, y = distances from the centre (nm), h = grid spacing (nm).
# The potential is found independently by a finite-volume solution.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.sparse import coo_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve, eigsh

# Inputs: rough typical values for a silicon junctionless nanowire transistor
W = 10.0               # nm
N_CM3 = 1e19           # cm^-3
EPS_SI, EPS_OX = 11.7, 3.9
T_OX = 1.0             # nm
L_GATE = 20.0          # nm
TEMP, TEMP_HOT = 300.0, 400.0   # K
M_T, M_L = 0.19, 0.916          # silicon electron masses / free mass
GAP = 1.12             # eV

N_NM3 = N_CM3 * 1e-21
K = sc.e * N_CM3 * 1e6 / (EPS_SI * sc.epsilon_0) * 1e-18
ODD = np.arange(1, 200, 2)
SIGN = (-1.0) ** ((ODD - 1) // 2)


def ratio_series(height_over_width=1.0, terms=len(ODD)):
    n, s = ODD[:terms], SIGN[:terms]
    return 1 - 32 / np.pi**3 * np.sum(
        s / (n**3 * np.cosh(n * np.pi * height_over_width / 2)))


def potential_series(x, y):
    total = K / 2 * (W**2 / 4 - x**2)
    for n, s in zip(ODD, SIGN):
        total = total - 4 * K * W**2 / np.pi**3 * s / n**3 * (
            np.cos(n * np.pi * x / W) * np.cosh(n * np.pi * y / W)
            / np.cosh(n * np.pi / 2))
    return total


def side_field(y):
    return K * W * (0.5 - 4 / np.pi**2 * np.sum(
        np.cosh(ODD * np.pi * y / W) / (ODD**2 * np.cosh(ODD * np.pi / 2))))


def curvature_share(x):
    return 1 - 4 / np.pi * np.sum(
        SIGN * np.cos(ODD * np.pi * x / W) / (ODD * np.cosh(ODD * np.pi / 2)))


def build(half_w, half_h, h, tox=0.0, slab=False):
    """Finite-volume operator -div(eps_rel grad), mirror planes at x=0, y=0."""
    nx = round((half_w + tox) / h)
    ny = 1 if slab else round((half_h + tox) / h)
    x, y = (np.arange(nx) + 0.5) * h, (np.arange(ny) + 0.5) * h
    silicon = (x[:, None] < half_w) & (y[None, :] < half_h)
    eps = np.where(silicon, 1.0, EPS_OX / EPS_SI)
    fx = 2 * eps[1:] * eps[:-1] / (eps[1:] + eps[:-1])
    fy = 2 * eps[:, 1:] * eps[:, :-1] / (eps[:, 1:] + eps[:, :-1])
    d = np.zeros((nx, ny))
    d[1:] += fx
    d[:-1] += fx
    d[:, 1:] += fy
    d[:, :-1] += fy
    d[-1] += 2 * eps[-1]
    if not slab:
        d[:, -1] += 2 * eps[:, -1]
    idx = np.arange(nx * ny).reshape(nx, ny)
    a = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    b = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    f = np.concatenate([fx.ravel(), fy.ravel()])
    rows = np.concatenate([a, b, idx.ravel()])
    cols = np.concatenate([b, a, idx.ravel()])
    vals = np.concatenate([-f, -f, d.ravel()]) / h**2
    matrix = coo_matrix((vals, (rows, cols)), shape=(nx * ny, nx * ny)).tocsc()
    return matrix, silicon


def solve(half_w, half_h, h, tox=0.0, slab=False):
    matrix, silicon = build(half_w, half_h, h, tox, slab)
    u = spsolve(matrix, K * silicon.ravel().astype(float)).reshape(silicon.shape)
    # the centre lies half a cell away from the first cell point
    return u[0, 0] + K * h**2 / 8, u


def refined(*args, **kw):
    """Remove the error of order h^2 by using two grids."""
    coarse = solve(*args, 0.1, **kw)[0]
    fine = solve(*args, 0.05, **kw)[0]
    return (4 * fine - coarse) / 3


# --- centre voltages and their ratio
v_slab, R = K * W**2 / 8, ratio_series()
v_sq = R * v_slab
fv_slab = refined(W / 2, W / 2, slab=True)
fv_sq = refined(W / 2, W / 2)
fv_ratio = fv_sq / fv_slab
assert abs(fv_slab / v_slab - 1) < 1e-6
assert abs(fv_ratio - R) < 1e-5
one_term, two_terms = ratio_series(terms=1), ratio_series(terms=2)
assert one_term < fv_ratio and abs(fv_ratio - two_terms) < 2e-5

# --- whole potential map, curvature share and side field
h = 0.1
_, u = solve(W / 2, W / 2, h)
x = (np.arange(u.shape[0]) + 0.5) * h
assert np.max(abs(u - potential_series(x[:, None], x[None, :]))) < 1e-3 * v_sq
share = -(u[2:, 0] - 2 * u[1:-1, 0] + u[:-2, 0]) / (h**2 * K)
assert np.max(abs(share - [curvature_share(s) for s in x[1:-1]])) < 2e-3
assert np.all(np.diff(share) > 0)
weighted = 8 / W**2 * quad(lambda s: (W / 2 - s) * curvature_share(s), 0, W / 2)[0]
assert abs(weighted - fv_ratio) < 1e-5
flux = 2 * u[-1] / h
assert np.max(abs(flux - [side_field(s) for s in x])) < 5e-3 * K * W
assert np.all(np.diff(flux) < 0)
e_max = side_field(0.0)
assert np.max(np.hypot(*np.gradient(u, h))) < e_max
e_mean = 2 / W * quad(side_field, 0, W / 2, limit=200)[0]
assert abs(e_mean / (K * W / 4) - 1) < 1e-4

# --- width of the square that has the slab's centre voltage
w_equal = W / np.sqrt(R)
assert abs(solve(w_equal / 2, w_equal / 2, w_equal / 200)[0] / v_slab - 1) < 1e-3

# --- finite oxide: the silicon surface is no longer an equipotential
def oxide_case(h):
    c, u = solve(W / 2, W / 2, h, tox=T_OX)
    i, r = round(W / 2 / h), EPS_OX / EPS_SI
    mid = (u[i - 1, 0] + r * u[i, 0]) / (1 + r)
    corner = (u[i - 1, i - 1] + r * (u[i - 1, i] + u[i, i - 1] + u[i, i])) / (1 + 3 * r)
    return np.array([c, mid, corner])


ox_coarse, ox = oxide_case(0.1), oxide_case(0.05)
assert np.all(abs(ox - ox_coarse) < [1e-3, 1e-3, 5e-3])
slab_ox = v_slab + K * W * T_OX * EPS_SI / EPS_OX / 2
assert abs(solve(W / 2, W / 2, 0.05, tox=T_OX, slab=True)[0] / slab_ox - 1) < 1e-3

# --- bottom side not gated (no field through it): mirror image of height 2W
tri_ratio = refined(W / 2, W) / fv_slab
assert abs(tri_ratio - ratio_series(2.0)) < 1e-5

# --- mobile electrons (Boltzmann); potential zero means a neutral bar
def with_electrons(surface, temp, slab=False):
    vt = sc.k * temp / sc.e
    matrix, silicon = build(W / 2, W / 2, h, slab=slab)
    u = spsolve(matrix, np.full(silicon.size, K))
    for _ in range(60):
        e = np.exp((u + surface) / vt)
        step = spsolve((matrix + diags(K * e / vt)).tocsc(), matrix @ u - K * (1 - e))
        u = u - step
        if np.max(abs(step)) < 1e-11:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    filled = np.exp((u[0] + surface) / vt)
    return u[0] + K * (1 - filled) * h**2 / 8


MARGIN = 0.10   # V, depleted centre below the neutral potential
v_off = with_electrons(-(v_sq + MARGIN), TEMP)
v_hot = with_electrons(-(v_sq + MARGIN), TEMP_HOT)
v_edge = with_electrons(-v_sq, TEMP)
assert v_edge < v_hot < v_off < v_sq
# check of the nonlinear solver: the slab's first integral returns its half width
vt = sc.k * TEMP / sc.e
drop = with_electrons(-v_slab, TEMP, slab=True)
filling = np.exp((drop - v_slab) / vt)
half_width = quad(lambda s: 2 * s / np.sqrt(
    2 * K * (s**2 + vt * filling * np.expm1(-s**2 / vt))), 0, np.sqrt(drop))[0]
assert abs(half_width / (W / 2) - 1) < 2e-3

# --- random donor positions: variance = N (q/eps)^2 * integral of G^2,
#     G = Green function of the long bar; integral of G^2 = c * W
m = np.arange(1, 800, 2)
c_modes = (np.sum((m[:, None]**2 + m[None, :]**2) ** -1.5)
           + np.sqrt(0.125) / (m[-1] + 1)) / np.pi**3
images = np.arange(-40, 41)


def heat_integrand(s):      # s^2 = diffusion time, image charges across the bar
    k1 = np.sum((-1.0) ** images * np.exp(-images**2 / (4 * s**2))) / np.sqrt(4 * np.pi * s**2)
    return 2 * s**3 * k1**2 / np.sqrt(4 * np.pi * s**2)


c_images = quad(heat_integrand, 1e-9, np.sqrt(3), limit=200)[0]
assert abs(c_modes / c_images - 1) < 1e-4
sd_donors = K / N_NM3 * np.sqrt(N_NM3 * c_images * W)

# --- decay length of source and drain influence along the bar
matrix, _ = build(W / 2, W / 2, h)
decay = W / (np.pi * np.sqrt(2))
lowest = eigsh(matrix, k=1, sigma=0, return_eigenvectors=False)[0]
assert abs(lowest**-0.5 / decay - 1) < 1e-3

# --- quantum confinement: lowest electron level above the well bottom
HB = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18     # eV nm^2
n_cells = len(x)
main = np.full(n_cells, 2.0)
main[0], main[-1] = 1.0, 3.0
D = diags([-np.ones(n_cells - 1), main, -np.ones(n_cells - 1)], [-1, 0, 1]) / h**2
one = identity(n_cells)


def ground(mx, my, well):
    ham = HB * (kron(D, one) / mx + kron(one, D) / my) + diags(well.ravel())
    return eigsh(ham.tocsc(), k=1, sigma=0, return_eigenvectors=False)[0]


box = HB * np.pi**2 / W**2 * (1 / M_T + 1 / M_L)
assert abs(ground(M_T, M_L, 0 * u) / box - 1) < 1e-3
level_tl = ground(M_T, M_L, v_sq - u)
level_tt = ground(M_T, M_T, v_sq - u)
assert box < level_tl < level_tt

# --- degeneracy of the neutral bar: Fermi-Dirac against Boltzmann reference
m_dos = (36 * M_T**2 * M_L) ** (1 / 3)
n_c = 2 * (2 * np.pi * m_dos * sc.m_e * sc.k * TEMP / sc.h**2) ** 1.5 * 1e-6
filling_fd = lambda eta: 2 / np.sqrt(np.pi) * quad(
    lambda s: 2 * s**2 * expit(eta - s**2), 0, 9)[0]
eta = brentq(lambda t: filling_fd(t) - N_CM3 / n_c, -5, 5)
shift = vt * (eta - np.log(N_CM3 / n_c))
assert 0 < shift < vt

# --- no band-to-band tunnelling or impact ionisation within the section
assert v_sq < GAP and ox[0] < GAP

MV = 10.0    # 1 V/nm = 10 MV/cm
print(f"width W                                  {W:.1f} nm")
print(f"donor density N                          {N_CM3:.1e} cm^-3")
print(f"relative permittivity Si, SiO2           {EPS_SI}, {EPS_OX}")
print(f"K = qN/eps                               {K:.5f} V/nm^2")
print(f"ratio R, series                          {R:.6f}")
print(f"ratio, finite-volume solution            {fv_ratio:.6f}")
print(f"ratio, one term / two terms              {one_term:.6f} / {two_terms:.6f}")
print(f"slab centre-to-surface voltage           {v_slab:.4f} V")
print(f"square centre-to-surface voltage         {v_sq:.4f} V")
print(f"R as weighted mean of curvature share    {weighted:.6f}")
print(f"curvature share at centre, at face       {curvature_share(0):.4f}, {curvature_share(W/2):.4f}")
print(f"square: largest side field (mid-side)    {e_max*MV:.3f} MV/cm")
print(f"square: mean side field                  {e_mean*MV:.3f} MV/cm")
print(f"slab: surface field                      {K*W/2*MV:.3f} MV/cm")
print(f"square width for the slab's voltage      {w_equal:.2f} nm")
print(f"width factor 1/sqrt(R), doping factor 1/R {R**-0.5:.4f}, {1/R:.4f}")
print(f"oxide thickness                          {T_OX:.1f} nm")
print(f"with oxide: square centre-to-gate        {ox[0]:.3f} V")
print(f"with oxide: slab centre-to-gate          {slab_ox:.3f} V")
print(f"with oxide: ratio of centre-to-gate      {ox[0]/slab_ox:.3f}")
print(f"with oxide: mid-side surface above gate  {ox[1]:.3f} V")
print(f"with oxide: corner surface above gate    {ox[2]:.2f} V")
print(f"with oxide: centre above mid-side        {ox[0]-ox[1]:.3f} V")
print(f"with oxide: mean mid-side oxide field    {ox[1]/T_OX*MV:.2f} MV/cm")
print(f"bottom ungated: largest voltage / slab   {tri_ratio:.4f}")
print(f"bottom ungated: largest voltage          {tri_ratio*v_slab:.4f} V")
print(f"margin of depleted centre below neutral  {MARGIN:.2f} V")
print(f"with electrons, margin kept, {TEMP:.0f} K       {v_off:.4f} V")
print(f"with electrons, margin kept, {TEMP_HOT:.0f} K       {v_hot:.4f} V")
print(f"with electrons, zero margin, {TEMP:.0f} K       {v_edge:.4f} V")
print(f"mean number of donors under the gate     {N_NM3*W*W*L_GATE:.1f}")
print(f"random donors: st. dev. of centre        {sd_donors:.4f} V")
print(f"random donors: st. dev. / V_square       {sd_donors/v_sq:.2f}")
print(f"gate length                              {L_GATE:.0f} nm")
print(f"source/drain decay length                {decay:.2f} nm")
print(f"decay factor over half the gate          {np.exp(-L_GATE/2/decay):.4f}")
print(f"electron masses, transverse, longitudinal {M_T}, {M_L} m_e")
print(f"lowest level, masses (t,l)               {level_tl*1e3:.1f} meV")
print(f"lowest level, masses (t,t)               {level_tt*1e3:.1f} meV")
print(f"thermal energy at {TEMP:.0f} K                  {vt*1e3:.2f} meV")
print(f"degeneracy shift of neutral reference    {shift*1e3:.2f} mV")
print(f"silicon gap (rough input)                {GAP:.2f} eV")
print("no test failed")
```

It prints:

```
width W                                  10.0 nm
donor density N                          1.0e+19 cm^-3
relative permittivity Si, SiO2           11.7, 3.9
K = qN/eps                               0.01547 V/nm^2
ratio R, series                          0.589371
ratio, finite-volume solution            0.589371
ratio, one term / two terms              0.588690 / 0.589377
slab centre-to-surface voltage           0.1933 V
square centre-to-surface voltage         0.1139 V
R as weighted mean of curvature share    0.589371
curvature share at centre, at face       0.5000, 1.0000
square: largest side field (mid-side)    0.522 MV/cm
square: mean side field                  0.387 MV/cm
slab: surface field                      0.773 MV/cm
square width for the slab's voltage      13.03 nm
width factor 1/sqrt(R), doping factor 1/R 1.3026, 1.6967
oxide thickness                          1.0 nm
with oxide: square centre-to-gate        0.235 V
with oxide: slab centre-to-gate          0.425 V
with oxide: ratio of centre-to-gate      0.554
with oxide: mid-side surface above gate  0.132 V
with oxide: corner surface above gate    0.06 V
with oxide: centre above mid-side        0.104 V
with oxide: mean mid-side oxide field    1.32 MV/cm
bottom ungated: largest voltage / slab   0.9110
bottom ungated: largest voltage          0.1761 V
margin of depleted centre below neutral  0.10 V
with electrons, margin kept, 300 K       0.1129 V
with electrons, margin kept, 400 K       0.1108 V
with electrons, zero margin, 300 K       0.0893 V
mean number of donors under the gate     20.0
random donors: st. dev. of centre        0.0631 V
random donors: st. dev. / V_square       0.55
gate length                              20 nm
source/drain decay length                2.25 nm
decay factor over half the gate          0.0118
electron masses, transverse, longitudinal 0.19, 0.916 m_e
lowest level, masses (t,l)               43.9 meV
lowest level, masses (t,t)               62.2 meV
thermal energy at 300 K                  25.85 meV
degeneracy shift of neutral reference    3.32 mV
silicon gap (rough input)                1.12 eV
no test failed
```
